\section*{Seniority and DOCI energies depend on the orbital basis}

\section{Two numbers attached to a state}

\textbf{Q:} I classify many-electron states by total spin and by seniority, the number of unpaired electrons. A singlet remains a singlet whichever orbitals I use, and I take seniority to be the same kind of label. It follows that doubly occupied configuration interaction, DOCI, which keeps the seniority-zero part of the problem, should not care whether I localize the occupied orbitals. Hartree--Fock does not care either.

\textbf{A:} Let us put both labels through the same rotation. I use real orthonormal orbitals shared by both spins, with creation operators $a^\dagger_{p\sigma}$ and $n_{p\sigma}=a^\dagger_{p\sigma}a_{p\sigma}$. New orbitals are defined by a real orthogonal matrix $U$, the same for both spins:
\begin{equation}
b^\dagger_{j\sigma}=\sum_p U_{pj}\,a^\dagger_{p\sigma}.
\end{equation}
The spin raising operator, written in the new orbitals, is
\begin{equation}
\sum_j b^\dagger_{j\alpha}b_{j\beta}
=\sum_{pq}\Big(\sum_j U_{pj}U_{qj}\Big)a^\dagger_{p\alpha}a_{q\beta}
=\sum_p a^\dagger_{p\alpha}a_{p\beta},
\end{equation}
because the bracket is $\delta_{pq}$. The same two-factor sum appears in $S_-$ and $S_z$, so $S^2$ is unchanged. The seniority operator is
\begin{equation}
\Omega=\sum_p\left(n_{p\alpha}+n_{p\beta}-2n_{p\alpha}n_{p\beta}\right)
=N-2\sum_p n_{p\alpha}n_{p\beta}.
\end{equation}
Each term is 1 for a singly occupied orbital and 0 for an empty or doubly occupied one. In the new orbitals the last sum becomes
\begin{equation}
\sum_j b^\dagger_{j\alpha}b_{j\alpha}b^\dagger_{j\beta}b_{j\beta}
=\sum_{pqrs}\Big(\sum_j U_{pj}U_{qj}U_{rj}U_{sj}\Big)
a^\dagger_{p\alpha}a_{q\alpha}a^\dagger_{r\beta}a_{s\beta}.
\end{equation}
To recover the old operator, the bracket would have to vanish unless $p=q=r=s$, and be 1 then. Orthogonality fixes sums of two factors, not of four. A rotation by $45^\circ$ in two orbitals already gives $\sum_jU_{1j}^4=\tfrac12$. Seniority is thus an observable of a state together with a set of orbitals.

\textbf{Q:} Are the two labels then unrelated?

\textbf{A:} There is an inequality. In a determinant with $\Omega$ singly occupied orbitals, the closed pairs carry no spin, and $\Omega$ spins one-half add up to at most $\Omega/2$. A state of spin $S$ therefore contains only determinants with $\Omega\ge 2S$, in any orbital basis. For a singlet this says nothing beyond $\Omega\ge0$.

\section{Why the Hartree--Fock analogy misleads}

\textbf{Q:} But a closed-shell determinant has $\Omega=0$ after any rotation of its occupied orbitals. That looks like invariance.

\textbf{A:} For that determinant it is. Rotating the occupied orbitals multiplies the $\alpha$ part by $\det U$ and the $\beta$ part by $\det U$, and $(\det U)^2=1$. The new occupied orbitals are again all doubly filled.

The protection ends when an occupied orbital $i$ is mixed with a virtual orbital $a$. Let $i'=\cos\gamma\,i+\sin\gamma\,a$ and $a'=-\sin\gamma\,i+\cos\gamma\,a$, so that $i=\cos\gamma\,i'-\sin\gamma\,a'$. Writing $P^\dagger_p=a^\dagger_{p\alpha}a^\dagger_{p\beta}$ for a pair,
\begin{equation}
P_i^\dagger=\cos^2\!\gamma\,P_{i'}^\dagger+\sin^2\!\gamma\,P_{a'}^\dagger
-\sin\gamma\cos\gamma\left(a^\dagger_{i'\alpha}a^\dagger_{a'\beta}+a^\dagger_{a'\alpha}a^\dagger_{i'\beta}\right).
\end{equation}
The bracket contains two orthonormal open-shell determinants. Their total weight is $2\sin^2\!\gamma\cos^2\!\gamma=\tfrac12\sin^22\gamma$, and each has $\Omega=2$, so $\langle\Omega\rangle=\sin^22\gamma$. At $\gamma=20^\circ$ this is 0.413, for the same singlet.

\textbf{Q:} I never mix occupied with virtual orbitals. Why should occupied rotations matter?

\textbf{A:} Because a correlated state also contains determinants in which some occupied orbitals have been emptied. If one of two occupied orbitals is empty and the other full, a rotation between them splits the pair just as above. Two hydrogen molecules show how much this matters.

\section{Two hydrogen molecules far apart}

\textbf{A:} Take identical units $A$ and $B$, each with a bonding orbital $g$ and an antibonding orbital $u$. Let them be so distant that all interactions between them vanish. In one unit, inversion symmetry keeps the $g^1u^1$ singlet out of the ground state, which leaves
\begin{equation}
\begin{pmatrix}E_{gg}&K\\K&E_{uu}\end{pmatrix},\qquad
E_{gg}=2h_g+J_{gg},\quad E_{uu}=2h_u+J_{uu},
\end{equation}
with $J_{pq}=(pp|qq)$ and $K=(gu|gu)$. The ground state is $aP_g^\dagger+bP_u^\dagger$ acting on the vacuum. For the pair of units,
\begin{equation}
\Psi=\left[a^2P_{gA}^\dagger P_{gB}^\dagger+ab\left(P_{gA}^\dagger P_{uB}^\dagger+P_{uA}^\dagger P_{gB}^\dagger\right)+b^2P_{uA}^\dagger P_{uB}^\dagger\right]|0\rangle .
\end{equation}
In these localized orbitals $\Omega=0$. Now rotate the occupied pair by $\theta$ and the virtual pair by $\varphi$:
\begin{align}
1&=\cos\theta\,g_A+\sin\theta\,g_B, & 2&=-\sin\theta\,g_A+\cos\theta\,g_B,\\
3&=\cos\varphi\,u_A+\sin\varphi\,u_B, & 4&=-\sin\varphi\,u_A+\cos\varphi\,u_B.
\end{align}
The first and last terms of $\Psi$ fill a whole pair of orbitals and stay at $\Omega=0$. In each of the two middle terms one $g$ pair is split, which contributes $\sin^22\theta$ as before, and one $u$ pair is split, which contributes $\sin^22\varphi$. For the $g$ part there is no interference between the two terms, because their $u$ factors are orthogonal; the same holds with $g$ and $u$ exchanged. Hence
\begin{equation}
\langle\Omega\rangle=2a^2b^2\left(\sin^22\theta+\sin^22\varphi\right).
\end{equation}
For a bond length of 0.74~\AA{} in the STO-6G basis, $a=0.9936$ and $b=-0.1126$. Delocalizing the occupied pair alone gives $2(0.9936)^2(0.1126)^2=0.025$, and delocalizing both gives 0.050. The state, its energy and its spin are the same throughout.

\textbf{Q:} If the energy of the state is the same, why is the DOCI energy not?

\textbf{A:} DOCI does not take the full state and re-express it. It finds the lowest eigenvalue of $\mathcal P H\mathcal P$, where $\mathcal P$ projects on $\Omega=0$ in the chosen orbitals. A rotation in general changes $\mathcal P$, and with it the variational space; one that merely exchanges orbitals or flips their signs does not.

\section{The DOCI matrix for any rotation}

\textbf{Q:} Can you show the energy change without diagonalizing blindly?

\textbf{A:} Yes. The Slater--Condon rules give two kinds of element between seniority-zero determinants. The diagonal one is $\sum_p(2h_p+J_{pp})+\sum_{p<q}(4J_{pq}-2K_{pq})$ over the filled orbitals, with $K_{pq}=(pq|pq)$. Two determinants that differ by moving one pair from $p$ to $q$ are coupled by $K_{pq}$. If two pairs differ, the element is zero.

Set $p=\cos2\theta$, $q=\cos2\varphi$ and $x=pq$, so that $\cos^2\theta=(1+p)/2$ and $\sin^2\theta=(1-p)/2$, and likewise for $\varphi$. Since products of orbitals on different units vanish,
\begin{align}
J_{11}=J_{22}&=(\cos^4\theta+\sin^4\theta)J_{gg}=\tfrac12(1+p^2)J_{gg},\\
K_{12}&=2\sin^2\theta\cos^2\theta\,J_{gg}=\tfrac12(1-p^2)J_{gg},\\
K_{13}=K_{24}&=(\cos^2\theta\cos^2\varphi+\sin^2\theta\sin^2\varphi)K=\tfrac12(1+x)K,\\
K_{14}=K_{23}&=(\cos^2\theta\sin^2\varphi+\sin^2\theta\cos^2\varphi)K=\tfrac12(1-x)K.
\end{align}
The integrals $J_{13}$, $J_{24}$, $J_{14}$, $J_{23}$ carry the same factors with $J_{gu}$ in place of $K$. The virtual pair has $J_{33}=J_{44}=\frac12(1+q^2)J_{uu}$ and $K_{34}=\frac12(1-q^2)J_{uu}$. The one-electron energies remain $h_g$ and $h_u$.

There are six determinants: the reference $\Phi_0$ with 1 and 2 filled, $\Phi_{uu}$ with 3 and 4 filled, and four $D_{ia}$ with $i\in\{1,2\}$ and $a\in\{3,4\}$ filled. To reach $D_{13}$ from $\Phi_0$, the pair in orbital 2 moves to 3, so the coupling is $K_{23}$. In this way $D_{13}$ and $D_{24}$ couple to $\Phi_0$ by $\frac12(1-x)K$, and $D_{14}$ and $D_{23}$ by $\frac12(1+x)K$. The squares add up to
\begin{equation}
2\cdot\tfrac14\left[(1-x)^2+(1+x)^2\right]K^2=K^2(1+p^2q^2).
\end{equation}
This is $2K^2$ in localized orbitals, and half of that as soon as either pair is fully delocalized. The couplings to $\Phi_{uu}$ are the same: $D_{13}$, for instance, is reached by moving the pair in 4 to 1, with $K_{14}=K_{23}$.

With $W=2J_{gu}-K$, the terms $4J_{ia}-2K_{ia}$ equal $(1+x)W$ in $D_{13}$ and $D_{24}$, and $(1-x)W$ in the other two. Define
\begin{equation}
\Phi_\pm=\tfrac12\left[D_{13}+D_{24}\pm(D_{14}+D_{23})\right].
\end{equation}
The remaining combinations, $D_{13}-D_{24}$ and $D_{14}-D_{23}$, do not couple to these or to $\Phi_0$ and $\Phi_{uu}$, because the members of each pair have equal elements. The couplings $K_{12}$ and $K_{34}$ link the first pair with the second, so they add to the energy of $\Phi_+$ and subtract from that of $\Phi_-$:
\begin{align}
H_{++}&=2h_g+2h_u+J_{11}+K_{12}+J_{33}+K_{34}+W=E_{gg}+E_{uu}+W,\\
H_{--}&=2h_g+2h_u+J_{11}-K_{12}+J_{33}-K_{34}+W\nonumber\\
&=2h_g+2h_u+p^2J_{gg}+q^2J_{uu}+W,\\
H_{+-}&=\tfrac14\left[2(1+x)-2(1-x)\right]W=xW,\\
H_{0+}&=\tfrac12\left[(1-x)+(1+x)\right]K=K,\\
H_{0-}&=\tfrac12\left[(1-x)-(1+x)\right]K=-xK.
\end{align}
In the order $\Phi_0,\Phi_+,\Phi_-,\Phi_{uu}$ the matrix is
\begin{equation}
\begin{pmatrix}
2E_{gg}&K&-xK&0\\
K&E_{gg}+E_{uu}+W&xW&K\\
-xK&xW&H_{--}&-xK\\
0&K&-xK&2E_{uu}
\end{pmatrix}.
\label{eq:matrix}
\end{equation}
The numerical check compares its lowest eigenvalue with a direct DOCI diagonalization at several pairs of angles.

\textbf{Q:} What does it say at the two ends?

\textbf{A:} At $p=q=1$ the combination $(\Phi_+-\Phi_-)/\sqrt2$ has energy $E_{gg}+E_{uu}+W-W$ and couples to $\Phi_0$ by $\sqrt2K$. The penalty $W$ has cancelled. DOCI now contains the product state $\Psi$, so it equals full CI (FCI) in this basis.

At $x=0$, $\Phi_-$ decouples, and $\Phi_0$ is left with $\Phi_+$, whose energy contains $W$. The origin of $W$ can be read off from $P_1^\dagger+P_2^\dagger=P_{gA}^\dagger+P_{gB}^\dagger$, in which the split-pair terms cancel. It gives
\begin{equation}
\Phi_+=\tfrac12\left(P_{gA}^\dagger+P_{gB}^\dagger\right)\left(P_{uA}^\dagger+P_{uB}^\dagger\right)|0\rangle .
\end{equation}
Half of its weight has four electrons on one unit and none on the other. Such a term costs $4J_{gu}-2K=2W$ more than $E_{gg}+E_{uu}$, and half of $2W$ is $W$.

The numbers are $K=0.1815$, $E_{uu}-E_{gg}=-0.2594+1.8405=1.5811$ and $W=1.1473$, all in $E_{\mathrm h}$. To second order in $K$,
\begin{align}
\text{localized:}\quad&-\frac{2K^2}{E_{uu}-E_{gg}}=-\frac{0.06588}{1.5811}=-0.0417\,E_{\mathrm h},\\
\text{delocalized:}\quad&-\frac{K^2}{E_{uu}-E_{gg}+W}=-\frac{0.03294}{2.7284}=-0.0121\,E_{\mathrm h}.
\end{align}
Diagonalization gives $-0.0411$ and $-0.0121\,E_{\mathrm h}$. Delocalized DOCI recovers 29\% of the correlation energy in this minimal basis. In cc-pVDZ, where the correlation energy of the pair is 69 instead of 41~m$E_{\mathrm h}$, delocalizing the occupied orbitals and the natural virtual orbitals of the two molecules gives 33\%. With $W$ set to zero it would give $-0.0207\,E_{\mathrm h}$, about half, so the weaker coupling and the charge-separated terms both contribute to the loss.

\section{Localizing the occupied orbitals alone}

\textbf{Q:} So I should localize the occupied orbitals and leave the canonical virtuals as they are?

\textbf{A:} Look at matrix~\eqref{eq:matrix} with fully delocalized virtuals, $q=0$. Then $x=0$ for every $\theta$. The angle survives only in $H_{--}$, which belongs to a decoupled state that here lies well above $\Phi_0$. The DOCI energy does not change at all under the occupied rotation. This is a special case in which your expectation holds, and it also shows that localizing the occupied orbitals need not help.

\textbf{Q:} Does this survive when the molecules interact?

\textbf{A:} Place the two H$_2$ molecules parallel, 2.5~\AA{} apart, as a rectangular H$_4$ in STO-6G. The Hartree--Fock energy is $-2.24815\,E_{\mathrm h}$ and the FCI energy $-2.28956\,E_{\mathrm h}$ for every choice below. The second column is the DOCI error relative to FCI in this basis; the third is $\langle\Omega\rangle$ of the one FCI singlet. These are minimal-basis values, not converged ones: in cc-pVDZ the first two errors are 49.09 and 49.23~m$E_{\mathrm h}$, and $\langle\Omega\rangle$ in canonical orbitals is 0.077.
\begin{center}
\begin{tabular}{lcc}
orbitals & error (m$E_{\mathrm h}$) & $\langle\Omega\rangle$\\
canonical & 27.10 & 0.0503\\
occupied localized & 27.17 & 0.0253\\
virtual localized & 27.14 & 0.0252\\
both localized & 0.12 & 0.0002
\end{tabular}
\end{center}

\textbf{Q:} Localizing the occupied orbitals alone makes DOCI slightly worse, although it halves $\langle\Omega\rangle$. Is that an accident?

\textbf{A:} The sign follows from symmetry. Let 1, 2 be the canonical occupied orbitals, $1',2'$ the localized ones, and 3, 4 the canonical virtuals. The reflection that exchanges the molecules swaps $1'$ and $2'$ and turns 3 and 4 into themselves up to a sign, which drops out of a pair. Functions built with $P_{1'}^\dagger-P_{2'}^\dagger$ are therefore odd and cannot mix with the even reference. What remains is $\Phi_0$, $\Phi_{uu}$ and $(P_{1'}^\dagger+P_{2'}^\dagger)P_a^\dagger|0\rangle$ with $a=3,4$. Since $P_{1'}^\dagger+P_{2'}^\dagger=P_1^\dagger+P_2^\dagger$, all of these already lie in the canonical DOCI space. By the variational principle the canonical energy cannot be higher. Exchanging the roles of the two pairs gives the same result for localized virtuals, as long as there are only these two virtual orbitals; in a larger basis, localizing the virtuals alone can lower the energy. When both pairs are localized, the reflection swaps both, the product $(P_{1'}^\dagger-P_{2'}^\dagger)(P_{3'}^\dagger-P_{4'}^\dagger)$ is even, and the argument no longer applies.

\textbf{Q:} Then show me a large change from an occupied-occupied rotation and nothing else.

\textbf{A:} Keep the virtuals localized and turn the occupied pair:
\begin{center}
\begin{tabular}{cc}
$\theta$ & DOCI energy ($E_{\mathrm h}$)\\
$0^\circ$ & $-2.2894$\\
$15^\circ$ & $-2.2833$\\
$30^\circ$ & $-2.2699$\\
$45^\circ$ & $-2.2624$
\end{tabular}
\end{center}
The reference determinant and its energy are the same in all four rows. The DOCI energy rises by 27.0~m$E_{\mathrm h}$, or 70.9~kJ/mol, which is about two thirds of the correlation energy of 41.4~m$E_{\mathrm h}$. The size depends on the basis: in cc-pVDZ, with virtuals built from the natural orbitals of each molecule, the rise is 42~m$E_{\mathrm h}$ (111~kJ/mol), or 60\% of a correlation energy of 70~m$E_{\mathrm h}$.

\textbf{Q:} What may I still say about seniority, then?

\textbf{A:} You may say that a state has a certain seniority distribution in stated orbitals, and that a DOCI energy was obtained in stated orbitals, virtuals included. If you minimize the DOCI energy over the orbitals as well, the global minimum is a well-defined number, independent of the starting orbitals. A search need not find it: in the rectangular H$_4$ the four canonical orbitals have different symmetries, the orbital gradient vanishes there, and a gradient search started from them stays 27~m$E_{\mathrm h}$ above FCI. It is still the value at one particular choice of orbitals, and rotating away from that choice will in general raise it. Your expectation is safe where there is nothing to rotate, as with a single occupied orbital, and in full CI, where all seniorities are kept and the variational space is the same in every basis.

\section*{Computed values}
\begin{verbatim}
Largest change of S^2 matrix, random rotation: 1.3e-15
Largest change of Omega matrix, same rotation: 1.294
<Omega> of determinant, occ-virt mixing by 20 deg: 0.4132
H2 bond length: 0.74 angstrom, basis STO-6G
h_g, h_u: -1.25759, -0.47933 Eh
J_gg, J_uu, J_gu, K: 0.67470, 0.69923, 0.66438, 0.18150 Eh
E_gg, E_uu (electronic), W: -1.84048, -0.25943, 1.14727 Eh
H2 ground-state coefficients a, b: 0.99364, -0.11260
Non-interacting pair of H2:
 <Omega> of exact-in-basis state, theta=45 phi=0: 0.02504
 <Omega> of same state, theta=phi=45: 0.05007
 sum of squared couplings, localized: 0.06588 Eh^2
 sum of squared couplings, delocalized: 0.03294 Eh^2
 correlation energy, localized DOCI = FCI: -41.135 mEh
 correlation energy, delocalized DOCI: -12.066 mEh
 same with W set to zero: -20.700 mEh
 fraction recovered by delocalized DOCI: 29.3 %
 pair-excited weight, delocalized DOCI: 0.004400
 weight with four electrons on one unit: 0.002200
Rectangular H4, distance between H2 units: 2.50 angstrom
 centroids x of localized occupied: 1.252, -1.252 angstrom
 centroids x of localized virtual: -1.250, 1.250 angstrom
 RHF energy (all four choices): -2.248150 Eh
 FCI energy (all four choices): -2.289556 Eh
 FCI correlation energy: -41.406 mEh
 canonical: DOCI -2.262455 Eh, above FCI 27.1011 mEh
   correlation recovered 34.55 %, <Omega> of FCI state 0.050330
 occupied localized: DOCI -2.262389 Eh, above FCI 27.1669 mEh
   correlation recovered 34.39 %, <Omega> of FCI state 0.025280
 virtual localized: DOCI -2.262417 Eh, above FCI 27.1391 mEh
   correlation recovered 34.46 %, <Omega> of FCI state 0.025246
 both localized: DOCI -2.289436 Eh, above FCI 0.1202 mEh
   correlation recovered 99.71 %, <Omega> of FCI state 0.000196
 largest |<S^2>| of FCI state in the four bases: 2.0e-21
 DOCI change, canonical to occupied localized: +0.0658 mEh
 virtuals localized, theta=0 deg: DOCI -2.289436 Eh
 virtuals localized, theta=15 deg: DOCI -2.283317 Eh
 virtuals localized, theta=30 deg: DOCI -2.269851 Eh
 virtuals localized, theta=45 deg: DOCI -2.262417 Eh
 DOCI change from theta=0 to 45 deg: 27.019 mEh = 70.94 kJ/mol
\end{verbatim}
